SOLUTION KEY: BARNETT-LOTHE INTEGRALS AND THE LINE LOAD ON SILICON (001)

QUESTION

A linear elastic crystal carries a displacement field u(x₁, x₂) that does not depend on x₃.
(a) Define the real tensors S, H and L as angular averages of the Stroh matrix blocks.
(b) Prove HL − SS = I by two independent methods.
(c) State what each method assumes.
(d) Find the surface displacement of silicon (001) under a line load along [010], using the identity to obtain L.

(a) CONVENTIONS AND DEFINITIONS [5 marks]

Repeated indices are summed. The stress is σᵢⱼ = Cᵢⱼₖₗ ∂ₗuₖ, with Cᵢⱼₖₗ = Cⱼᵢₖₗ = Cₖₗᵢⱼ. I denotes the identity matrix of the size required.

Write c = cos θ and s = sin θ, and turn a pair of unit vectors about x₃:

n(θ) = (c, s, 0),  m(θ) = (−s, c, 0).

Define three real 3×3 matrices:

Qᵢₖ(θ) = Cᵢⱼₖₗ nⱼnₗ,  Rᵢₖ(θ) = Cᵢⱼₖₗ nⱼmₗ,  Tᵢₖ(θ) = Cᵢⱼₖₗ mⱼmₗ.

Q and T are symmetric. The premise on the material is that T(θ) is positive definite for every θ, so T⁻¹ exists. The Stroh blocks are

N₁ = −T⁻¹Rᵀ,  N₂ = T⁻¹,  N₃ = RT⁻¹Rᵀ − Q,

and they form the real 6×6 matrix

N(θ) = [ N₁  N₂ ; N₃  N₁ᵀ ],

where the semicolon separates block rows. A matrix written without an angle is taken at θ = 0. Since n and m both change sign under θ → θ + π, and the blocks are built from products of two such vectors, N(θ) has period π.

With ⟨…⟩ = (1/π)∫₀^π … dθ, define

S = ⟨N₁⟩,  H = ⟨N₂⟩,  L = −⟨N₃⟩.

These are integrals of real matrices, so S, H and L are real, and their definition contains no eigenvalue. H and L are symmetric because N₂ and N₃ are. Collected in one matrix,

⟨N⟩ = [ S  H ; −L  Sᵀ ].

The upper left block of ⟨N⟩² is SS − HL. It is therefore sufficient to prove ⟨N⟩² = −I.

(b) FIRST DERIVATION: EIGENVECTORS THAT DO NOT TURN [10 marks]

Step 1. Eigenvectors at θ = 0.
Let Nξ = pξ with ξ = (a, b). The upper row gives −T⁻¹Rᵀa + T⁻¹b = pa, hence

b = (Rᵀ + pT)a.

The lower row is (RT⁻¹Rᵀ − Q)a − RT⁻¹b = pb. Inserting b on both sides gives

[Q + p(R + Rᵀ) + p²T] a = 0.

Here a ≠ 0, since a = 0 would make b = 0. Conversely, any p and a ≠ 0 that satisfy this equation give an eigenvector of N through the formula for b.

Step 2. No eigenvalue is real.
With v = (1, p, 0), the bracket in Step 1 is Cᵢⱼₖₗvⱼvₗ. If p were real, v would be parallel to some m(θ), and the bracket would equal (1 + p²)T(θ), which is positive definite. Then a = 0, a contradiction. Since N is real, its eigenvalues form conjugate pairs p, p* with Im p > 0.

Step 3. The same ξ serves every angle.
Resolve v on the turned vectors:

v = (c + ps) n(θ) + (pc − s) m(θ).

The factor c + ps is nonzero because p is not real. Thus v is proportional to n(θ) + p(θ)m(θ), with

p(θ) = (pc − s)/(c + ps).

The equation Cᵢⱼₖₗvⱼvₗaₖ = 0 is homogeneous in v. The same a therefore solves the turned quadratic equation with p(θ).

For the second half of ξ, set Σᵢⱼ = Cᵢⱼₖₗvₗaₖ. Then bᵢ = Σᵢ₂, and Σᵢⱼvⱼ = 0 gives Σᵢ₁ = −pbᵢ. The turned vector b(θ) is

bᵢ(θ) = Σᵢⱼmⱼ/(c + ps) = (−sΣᵢ₁ + cΣᵢ₂)/(c + ps) = (ps + c)bᵢ/(c + ps) = bᵢ.

Hence N(θ)ξ = p(θ)ξ with ξ independent of θ.

Step 4. Average the eigenvalue.
Since d(c + ps)/dθ = pc − s,

p(θ) = d ln(c + ps)/dθ.

As θ runs from 0 to π, c + ps runs from 1 to −1. For Im p > 0 its imaginary part, s Im p, is positive in between, so the path lies in the upper half-plane and the logarithm changes by iπ. Hence ⟨p(θ)⟩ = i. For the conjugate eigenvalue the path lies in the lower half-plane, and the average is −i.

Step 5. Square the average.
Each eigenvector obeys ⟨N⟩ξ = iξ or ⟨N⟩ξ = −iξ. In both cases ⟨N⟩²ξ = −ξ. If N has six linearly independent eigenvectors, they form a basis, and ⟨N⟩² = −I. The upper left block reads

HL − SS = I.

(b) SECOND DERIVATION: A PRODUCT RULE FOR TWO ANGLES [10 marks]

This derivation uses real matrices and no eigenvectors.

Step 1. The meaning of N as a linear map.
Choose any two real vectors g₁ and g₂, regarded as ∂₁u and ∂₂u at one point. The stress vectors on planes normal to x₁ and x₂ are

t₁ = Qg₁ + Rg₂,  t₂ = Rᵀg₁ + Tg₂.

Solving the second equation gives g₂ = N₁g₁ + N₂t₂. Inserting this in the first gives −t₁ = N₃g₁ + N₁ᵀt₂. Together,

N (g₁, t₂) = (g₂, −t₁).

Because T is invertible, w = (g₁, t₂) can be any real 6-vector.

Step 2. Turn the axes.
The derivatives of u along n(θ) and m(θ), and the stress vectors on the planes normal to them, are

gₙ = cg₁ + sg₂,  gₘ = −sg₁ + cg₂,
tₙ = ct₁ + st₂,  tₘ = −st₁ + ct₂.

The argument of Step 1 in the turned axes gives N(θ)(gₙ, tₘ) = (gₘ, −tₙ). From Nw = (g₂, −t₁) it also follows that

(gₙ, tₘ) = (cI + sN)w,  (gₘ, −tₙ) = (cN − sI)w.

Since w is arbitrary,

N(θ)(cI + sN) = cN − sI.

Step 3. Obtain the product rule.
The starting direction in Step 2 was arbitrary. Start at θ and turn by δ:

N(θ + δ)[cos δ I + sin δ N(θ)] = cos δ N(θ) − sin δ I.

For 0 < δ < π, division by sin δ gives

N(θ + δ)N(θ) = −I + cot δ [N(θ) − N(θ + δ)].

Step 4. Average over both angles.
Take 0 < ε < π/2 and define

G(ε) = (1/π²) ∫_ε^(π−ε) dδ ∫₀^π dθ N(θ + δ)N(θ).

On this range cot δ is bounded, so the terms of the product rule can be integrated separately. At each fixed δ, periodicity gives

∫₀^π [N(θ) − N(θ + δ)] dθ = π⟨N⟩ − π⟨N⟩ = 0.

The cotangent term contributes nothing, and

G(ε) = −(1 − 2ε/π) I.

Now let ε → 0. The product N(θ + δ)N(θ) is continuous and bounded, so G(ε) tends to the integral over the full range of δ. There ∫₀^π N(θ + δ)dδ = π⟨N⟩ for every θ, and the remaining θ integral supplies a second factor π⟨N⟩. Therefore

⟨N⟩² = −I,

and its upper left block is again HL − SS = I. The upper right block gives a second relation, needed in part (d):

SH + HSᵀ = 0.

(c) WHAT EACH ROUTE ASSUMES [5 marks]

Both routes assume linear elasticity, the stated symmetries of Cᵢⱼₖₗ, fields independent of x₃, and T(θ) positive definite at every angle.

The first route also assumes six linearly independent eigenvectors of N. It uses the fact that the eigenvalues are not real, but not their values, so the sextic equation is never solved.

The second route does not need that basis. From positive definiteness it uses the invertibility of T(θ) and the resulting continuity of N(θ).

An isotropic solid separates the two sets of premises. Let its cubic constants obey C₁₁ − C₁₂ = 2C₄₄ and C₁₂ + C₄₄ ≠ 0. For in-plane a, with axes along the cube edges, the matrix of the quadratic equation is

[ C₁₁ + p²C₄₄   p(C₁₂ + C₄₄) ; p(C₁₂ + C₄₄)   C₄₄ + p²C₁₁ ].

Its determinant is C₁₁C₄₄(1 + p²)² in this case, so p = i is a double in-plane root. At p = i the matrix is nonzero and singular. It has one independent null vector a, and the double root yields one in-plane eigenvector instead of two. The basis required by the first route is missing, while the second route remains valid.

(d) LINE LOAD ON SILICON (001) [10 marks]

Step 1. Geometry and constants.
The silicon fills x₂ > 0. Take x₁ along [100], x₂ along the inward normal [00−1], and x₃ along [010]. A force per length f acts on the surface line x₁ = x₂ = 0. The elastic constants are compiled values by Oses, 2018:

C₁₁ = 165.64 GPa,  C₁₂ = 63.94 GPa,  C₄₄ = 79.51 GPa.

Write P = C₁₁ + C₁₂ + 2C₄₄ and M = C₁₁ − C₁₂. Both are positive here.

Step 2. Symmetry.
The mirror x₃ → −x₃ separates the third component, for which T₃₃ = Q₃₃ = C₄₄ and R₃₃ = 0. Thus H₃₃ = 1/C₄₄, L₃₃ = C₄₄ and S₃₃ = 0.

A quarter turn about x₃ leaves the crystal unchanged. The in-plane blocks of S, H and L therefore commute with J = [ 0  −1 ; 1  0 ], and each has the form αI + βJ. Symmetry of H and L leaves H = χI and L = ΛI. Since H is an average of positive definite matrices, χ > 0. The relation SH + HSᵀ = 0 then makes S antisymmetric, so S = ηJ. With J² = −I, the closure identity becomes

χΛ + η² = 1.

Step 3. Determinant and its average.
The in-plane entries of T(θ) are

T₁₁ = C₁₁s² + C₄₄c²,  T₂₂ = C₄₄s² + C₁₁c²,  T₁₂ = −(C₁₂ + C₄₄)sc.

Their determinant is

det T = C₁₁C₄₄ cos²2θ + (PM/4) sin²2θ.

This is positive at every angle, as are the in-plane trace C₁₁ + C₄₄ and the entry T₃₃, so the premise on T(θ) holds. With t = tan 2θ on each quarter period,

⟨1/det T⟩ = (2/π)∫₀^∞ dt/(C₁₁C₄₄ + PMt²/4) = 2/√(C₁₁C₄₄PM).

Step 4. H and S.
The in-plane trace of T⁻¹ is (C₁₁ + C₄₄)/det T, and its average equals 2χ. Hence

χ = (C₁₁ + C₄₄)/√(C₁₁C₄₄PM) = 0.0107 GPa⁻¹.

For S, the entries of R(θ) are

R₁₁ = −(C₁₁ − C₄₄)sc,  R₂₂ = (C₁₁ − C₄₄)sc,
R₁₂ = C₁₂c² − C₄₄s²,  R₂₁ = C₄₄c² − C₁₂s².

With N₁ = −T⁻¹Rᵀ,

det T · [(N₁)₂₁ − (N₁)₁₂] = −T₁₁R₁₂ + T₂₂R₂₁ − T₁₂(R₂₂ − R₁₁)
= C₄₄M(s⁴ + 2s²c² + c⁴) = C₄₄M.

The average of (N₁)₂₁ − (N₁)₁₂ is 2η, so

η = √(C₄₄M/(C₁₁P)) = 0.354.

Step 5. L from closure.
The formula for η gives 1 − η² = (C₁₁ + C₁₂)(C₁₁ + C₄₄)/(C₁₁P). Therefore

Λ = (1 − η²)/χ = (C₁₁ + C₁₂)η = 81.4 GPa.

Direct numerical averaging of −N₃ gives 81.4 GPa.

Step 6. The field of the line load.
Introduce a stress function φ by t₁ = −∂₂φ and t₂ = ∂₁φ. Equilibrium, ∂₁t₁ + ∂₂t₂ = 0, is then satisfied. With w = (u, φ) and polar coordinates r, θ, the map in the second derivation becomes

∂w/∂θ = N(θ) r ∂w/∂r.

For any constant 6-vector q and reference length r₀, a solution is

w = [ln(r/r₀) I + ∫₀^θ N(θ′)dθ′] q.

The surface is traction-free away from r = 0 if φ does not depend on r. This requires q = (h, 0). The stress vector on a half-circle about the load is tₙ = −(1/r)∂φ/∂θ, and force balance of the enclosed half-disc gives

f = φ(π) − φ(0) = ∫₀^π N₃ dθ h = −πLh.

Thus h = −L⁻¹f/π, and

u(r, θ) = −(1/π)[ln(r/r₀) I + ∫₀^θ N₁(θ′)dθ′] L⁻¹f.

Step 7. Surface displacement under a normal load.
Let f = (0, F, 0), with F > 0 pressing into the solid. On both sides of the load, up to a constant,

u₂ = −(F/(πΛ)) ln(r/r₀).

The lateral displacements on the two sides, at equal r, differ by

u₁(r, π) − u₁(r, 0) = ηF/Λ = F/(C₁₁ + C₁₂).

The difference is positive, so the two sides approach each other by an amount independent of r.

For F = 1000 N/m the approach is 4.36 nm. The surface at r = 500 nm lies deeper than the surface at r = 5000 nm by

(F/(πΛ)) ln(5000/500) = 9.01 nm.

FINAL ANSWER

HL − SS = I, with S = ⟨N₁⟩, H = ⟨N₂⟩ and L = −⟨N₃⟩. For the stated silicon geometry, Λ = (C₁₁ + C₁₂)η, and a normal line load F draws the two sides of the surface together by F/(C₁₁ + C₁₂).